# Electromagnon coupling: conserved infrared strength and a larger static dielectric susceptibility: a program that tests the result

```python
"""Electromagnon: polar phonon Q coupled to a chargeless magnetic oscillator M.

Result under test, for potential energy wp^2 Q^2/2 + wm^2 M^2/2 + g Q M - Z Q E:
  (2/pi) * integral of w Im chi(w) dw = S = Z^2/(eps0 V), independent of g;
  chi(0) = (S/wp^2)/(1 - g^2/(wp^2 wm^2)), larger than S/wp^2 when g is not 0.
Symbols: wp, wm bare phonon and magnon frequencies (cm^-1); g coupling (cm^-2);
S infrared strength (cm^-2); chi relative dielectric susceptibility.
Coordinates are mass-weighted. Time dependence is exp(-i w t).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize

# ---------- inputs: frequencies, cell volume and spin roughly as in TbMnO3; ----------
# ---------- mode charge, mode mass and coupling are model choices ----------
wp, wm, root_g = 120.0, 65.0, 60.0
g = root_g**2
damp_p, damp_m = 5.0, 10.0
charge_e, mass_u, volume_A3 = 1.5, 25.0, 57.0
spin, temperature, field_MV_cm = 2.0, 10.0, 0.1

to_rad = 2 * np.pi * const.c * 100          # cm^-1 to rad/s
to_meV = const.h * const.c * 100 / const.e * 1000
mass = mass_u * const.atomic_mass
volume = volume_A3 * 1e-30
charge = charge_e * const.e
S = charge**2 / (const.epsilon_0 * mass * volume) / to_rad**2


def stiffness(a, b, coupling):
    return np.array([[a**2, coupling], [coupling, b**2]])


def response(w, D, damping, z):
    """Response per unit strength from the equations of motion."""
    A = D - w**2 * np.eye(len(D)) - 1j * w * np.diag(damping)
    return z @ np.linalg.solve(A, z)


def integrate_spectrum(f, D, upper=None):
    """Integral from 0 to upper, or to infinity by the map v = 1/w."""
    modes = np.sqrt(np.linalg.eigvalsh(D))
    cut = 500.0 if upper is None else upper
    marks = [m for m in modes if m < cut]
    opts = dict(epsabs=0, epsrel=1e-8, limit=400)
    total = quad(f, 0, cut, points=marks, **opts)[0]
    if upper is None:
        total += quad(lambda v: f(1 / v) / v**2, 0, 1 / cut, **opts)[0]
    return total


def strength(D, damping, z, upper=None):
    f = lambda w: w * response(w, D, damping, z).imag
    return 2 / np.pi * integrate_spectrum(f, D, upper)


z = np.array([1.0, 0.0])
damping = np.array([damp_p, damp_m])
D = stiffness(wp, wm, g)
D_free = stiffness(wp, wm, 0.0)
kappa = g / (wp * wm)
assert kappa**2 < 1

# ---------- closed response against the matrix equations ----------
for w in (20.0, 55.0, 118.0, 300.0):
    a = wp**2 - w**2 - 1j * damp_p * w
    b = wm**2 - w**2 - 1j * damp_m * w
    assert np.isclose(response(w, D, damping, z), b / (a * b - g**2), rtol=1e-10)
assert abs(response(wm, D, 0 * damping, z)) * wp**2 < 1e-10

# ---------- sum rule and static value by quadrature of the loss ----------
sums = []
for a, b, c in ((wp, wm, 0.0), (wp, wm, g), (wp, 200.0, 12000.0)):
    matrix = stiffness(a, b, c)
    total = strength(matrix, damping, z)
    loss = lambda w: response(w, matrix, damping, z).imag / w
    static = 2 / np.pi * integrate_spectrum(loss, matrix)
    predicted = 1 / a**2 / (1 - c**2 / (a * b)**2)
    assert abs(total - 1) < 1e-5
    assert abs(static / predicted - 1) < 1e-5
    if c:
        assert static > 1.01 / a**2
    sums.append(total)

# ---------- static value by minimizing the energy in a unit field ----------
scaled = D / wp**2
energy = lambda x: 0.5 * x @ scaled @ x - x[0]
relaxed = minimize(energy, np.zeros(2)).x[0]
gain = 1 / (1 - kappa**2)
assert abs(relaxed / gain - 1) < 1e-3

# ---------- normal modes and their strengths ----------
eigenvalues, vectors = np.linalg.eigh(D)
weights = vectors[0]**2
split = np.sqrt((wp**2 - wm**2)**2 + 4 * g**2)
low2, high2 = (wp**2 + wm**2 - split) / 2, (wp**2 + wm**2 + split) / 2
low_weight = (wm**2 - low2) / (high2 - low2)
assert np.allclose(eigenvalues, [low2, high2], rtol=1e-10)
assert np.allclose(weights, [low_weight, 1 - low_weight], rtol=1e-10)
assert np.isclose(weights @ eigenvalues, wp**2)
w_low, w_high = np.sqrt(eigenvalues)
chi_free, chi_coupled = S / wp**2, S * gain / wp**2
chi_low, chi_high = S * weights / eigenvalues
assert np.isclose(chi_low + chi_high, chi_coupled)
assert chi_high < chi_free and chi_low > chi_coupled - chi_free

# ---------- several magnons: reduced phonon stiffness ----------
rng = np.random.default_rng(4)
for trial in range(20):
    magnons = rng.uniform(0.3, 2.0, 4)
    couplings = rng.uniform(-0.4, 0.4, 4) * magnons
    many = np.diag(np.r_[1.0, magnons**2])
    many[0, 1:] = many[1:, 0] = couplings
    static = np.linalg.inv(many)[0, 0]
    assert np.linalg.eigvalsh(many)[0] > 0 and static > 1
    assert np.isclose(static, 1 / (1 - np.sum(couplings**2 / magnons**2)))

# ---------- other bilinear couplings, in units of wp ----------
ratio = wm / wp
J = np.block([[np.zeros((2, 2)), np.eye(2)], [-np.eye(2), np.zeros((2, 2))]])


def strength_and_static(K):
    """K is the Hessian of H in (Q, M, P_Q, P_M)."""
    c, y = np.array([1.0, 0, 0, 0]), 1000.0
    fast = np.linalg.solve(J @ K - y * np.eye(4), J @ c)[0]
    return y**2 * fast, np.linalg.solve(K, c)[0]


base = np.diag([1.0, ratio**2, 1.0, 1.0])
K_coord = base.copy()
K_coord[0, 1] = K_coord[1, 0] = g / wp**2
K_momentum = base.copy()
K_momentum[2, 1] = K_momentum[1, 2] = 0.3 * ratio
K_velocity = base.copy()
K_velocity[2:, 2:] = np.linalg.inv([[1.0, 0.3], [0.3, 1.0]])
coord = strength_and_static(K_coord)
momentum = strength_and_static(K_momentum)
velocity = strength_and_static(K_velocity)
assert np.allclose(coord, [1, gain], atol=1e-5)
assert np.allclose(momentum, [1, 1], atol=1e-5)
assert np.allclose(velocity, [1 / (1 - 0.3**2), 1], atol=1e-5)


# ---------- quantum phonon coupled to a true spin, hbar = wp = 1 ----------
def phonon_spin(s, levels):
    """Ground-state first moment, third moment and static response of Q."""
    m = np.arange(s, -s - 1, -1)
    raising = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    Sx = (raising + raising.T) / 2
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
    Q = (lower + lower.T) / np.sqrt(2)
    coupling = g / wp**2 / np.sqrt(s * ratio)
    H = np.kron(np.diag(np.arange(levels) + 0.5), np.eye(len(m)))
    H -= ratio * np.kron(np.eye(levels), np.diag(m))
    H += coupling * np.kron(Q, Sx)
    E, states = np.linalg.eigh(H)
    q = states.T @ np.kron(Q, np.eye(len(m))) @ states[:, 0]
    gap, q2 = E[1:] - E[0], q[1:]**2
    return 2 * q2 @ gap, 2 * q2 @ gap**3, 2 * q2 @ (1 / gap)


spin_small_basis = phonon_spin(spin, 20)
spin_result = phonon_spin(spin, 28)
spin_large = phonon_spin(8.0, 28)
basis_shift = spin_result[2] - spin_small_basis[2]
assert abs(basis_shift) < 1e-6
for result in (spin_result, spin_large):
    assert np.allclose(result[:2], [1, 1], atol=1e-6) and result[2] > 1
assert abs(spin_large[2] - gain) < abs(spin_result[2] - gain)

# ---------- a second polar phonon with the same charge ----------
w2 = 400.0
z2 = np.array([1.0, 1.0, 0.0])


def two_phonon_rise(c1, c2):
    free = np.diag([wp**2, w2**2, wm**2])
    full = free.copy()
    full[0, 2] = full[2, 0] = c1
    full[1, 2] = full[2, 1] = c2
    assert np.linalg.eigvalsh(full)[0] > 0
    rise = z2 @ (np.linalg.inv(full) - np.linalg.inv(free)) @ z2
    top = (c1 / wp**2 + c2 / w2**2)**2
    bottom = wm**2 - c1**2 / wp**2 - c2**2 / w2**2
    assert np.isclose(rise, top / bottom, rtol=1e-8, atol=1e-15)
    return S * rise


rise_same = two_phonon_rise(g, g)
rise_opposite = two_phonon_rise(g, -g)
rise_cancelled = two_phonon_rise(g / 3, -g / 3 * w2**2 / wp**2)
assert abs(rise_cancelled) < 1e-9

# ---------- further neglected effects ----------
hardened = S * np.linalg.inv(stiffness(1.01 * wp, wm, g))[0, 0]
wp_cancel = np.sqrt(wp**2 + g**2 / wm**2)
cancelled = S * np.linalg.inv(stiffness(wp_cancel, wm, g))[0, 0]
assert np.isclose(cancelled, chi_free)
g_factor = abs(const.physical_constants["electron g factor"][0])
mu_B = const.physical_constants["Bohr magneton"][0]
quantum = const.hbar * wm * to_rad
chi_magnetic = const.mu_0 * (g_factor * mu_B)**2 * spin / (volume * quantum)
occupation = 1 / np.expm1(const.hbar * w_low * to_rad / (const.k * temperature))
field = field_MV_cm * 1e8
shift = charge * field * gain / (mass * (wp * to_rad)**2)
zero_point = np.sqrt(const.hbar / (2 * mass * wp * to_rad))
M_shift = g / wm**2 * np.sqrt(mass) * shift
tilt = np.sqrt(spin * wm * to_rad / const.hbar) * M_shift / spin

window = 90.0
window_free = strength(D_free, damping, z, window)
window_coupled = strength(D, damping, z, window)
assert window_coupled > window_free


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Bare phonon frequency", wp, "cm^-1")
show("Bare magnon frequency", wm, "cm^-1")
show("Square root of coupling g", root_g, "cm^-1")
show("Phonon, magnon linewidths: phonon", damp_p, "cm^-1")
show("Phonon, magnon linewidths: magnon", damp_m, "cm^-1")
show("Mode charge", charge_e, "e")
show("Mode mass", mass_u, "u")
show("Volume per formula unit", volume_A3, "A^3")
show("Total strength S", S, "cm^-2", 5)
show("Square root of S", np.sqrt(S), "cm^-1")
show("kappa = g/(wp wm)", kappa)
show("Critical square root of g", np.sqrt(wp * wm), "cm^-1")
show("Electromagnon frequency", w_low, "cm^-1")
show("Electromagnon energy", w_low * to_meV, "meV")
show("Upper mode frequency", w_high, "cm^-1")
show("Upper mode energy", w_high * to_meV, "meV")
show("Electromagnon share of S", 100 * weights[0], "%")
show("Upper mode share of S", 100 * weights[1], "%")
show("Integrated strength / S, uncoupled", sums[0], digits=7)
show("Integrated strength / S, coupled", sums[1], digits=7)
show("Share of S below 90 cm^-1, uncoupled", 100 * window_free, "%")
show("Share of S below 90 cm^-1, coupled", 100 * window_coupled, "%")
show("Static chi, uncoupled", chi_free)
show("Static chi, coupled", chi_coupled)
show("Rise of static chi", chi_coupled - chi_free)
show("Static gain factor, formula", gain, digits=6)
show("Static gain factor, energy minimum", relaxed, digits=6)
show("Electromagnon part of static chi", chi_low)
show("Upper mode part of static chi", chi_high)
show("Momentum-M coupling 0.3: strength ratio", momentum[0])
show("Momentum-M coupling 0.3: static ratio", momentum[1])
show("Velocity coupling 0.3: strength ratio", velocity[0])
show("Velocity coupling 0.3: static ratio", velocity[1])
show("Spin quantum number", spin)
show("Spin 2: strength ratio", spin_result[0], digits=7)
show("Spin 2: static gain factor", spin_result[2], digits=6)
show("Spin 8: static gain factor", spin_large[2], digits=6)
print(f"Spin 2 gain, shift from 20 to 28 phonon levels: {basis_shift:.1e}")
show("Second phonon frequency", w2, "cm^-1")
show("Rise with second phonon, same coupling sign", rise_same)
show("Rise with second phonon, opposite sign", rise_opposite)
show("Change of chi for 1% harder bare phonon", hardened - chi_coupled)
show("Bare phonon frequency cancelling the rise", wp_cancel, "cm^-1")
show("Hardening cancelling the rise", 100 * (wp_cancel / wp - 1), "%")
show("Direct magnetic susceptibility, in-phase spins", chi_magnetic)
show("Temperature", temperature, "K")
show("Thermal electromagnon occupation", occupation)
show("Applied field", field_MV_cm, "MV/cm")
show("Static phonon displacement in that field", shift * 1e12, "pm")
show("Bare phonon zero-point amplitude", zero_point * 1e12, "pm")
show("Static spin tilt in that field", tilt * 1000, "mrad")
print("ALL CHECKS PASSED")
```

Printed output:

```
Bare phonon frequency: 120 cm^-1
Bare magnon frequency: 65 cm^-1
Square root of coupling g: 60 cm^-1
Phonon, magnon linewidths: phonon: 5 cm^-1
Phonon, magnon linewidths: magnon: 10 cm^-1
Mode charge: 1.5 e
Mode mass: 25 u
Volume per formula unit: 57 A^3
Total strength S: 77694 cm^-2
Square root of S: 278.7 cm^-1
kappa = g/(wp wm): 0.4615
Critical square root of g: 88.32 cm^-1
Electromagnon frequency: 55.5 cm^-1
Electromagnon energy: 6.881 meV
Upper mode frequency: 124.7 cm^-1
Upper mode energy: 15.46 meV
Electromagnon share of S: 9.185 %
Upper mode share of S: 90.82 %
Integrated strength / S, uncoupled: 1
Integrated strength / S, coupled: 1
Share of S below 90 cm^-1, uncoupled: 0.9808 %
Share of S below 90 cm^-1, coupled: 9.332 %
Static chi, uncoupled: 5.395
Static chi, coupled: 6.856
Rise of static chi: 1.46
Static gain factor, formula: 1.27068
Static gain factor, energy minimum: 1.27068
Electromagnon part of static chi: 2.317
Upper mode part of static chi: 4.539
Momentum-M coupling 0.3: strength ratio: 1
Momentum-M coupling 0.3: static ratio: 1
Velocity coupling 0.3: strength ratio: 1.099
Velocity coupling 0.3: static ratio: 1
Spin quantum number: 2
Spin 2: strength ratio: 1
Spin 2: static gain factor: 1.25587
Spin 8: static gain factor: 1.26668
Spin 2 gain, shift from 20 to 28 phonon levels: 2.2e-16
Second phonon frequency: 400 cm^-1
Rise with second phonon, same coupling sign: 1.778
Rise with second phonon, opposite sign: 1.24
Change of chi for 1% harder bare phonon: -0.1707
Bare phonon frequency cancelling the rise: 132.2 cm^-1
Hardening cancelling the rise: 10.14 %
Direct magnetic susceptibility, in-phase spins: 0.01178
Temperature: 10 K
Thermal electromagnon occupation: 0.0003406
Applied field: 0.1 MV/cm
Static phonon displacement in that field: 0.144 pm
Bare phonon zero-point amplitude: 7.496 pm
Static spin tilt in that field: 6.022 mrad
ALL CHECKS PASSED
```
